# Why a one-site shift can nearly cancel donor exchange in silicon: test program

```python
"""Valley interference in the exchange of two phosphorus donors in silicon.

Result under test: for donors separated by an fcc lattice vector R, the slow
overlap density is P = (1/3) sum_i cos(k0 R_i) F_i(r) F_i(r-R), i = x,y,z.
Exchange J = E(triplet)-E(singlet) follows this interfering amplitude, so one
site step can nearly cancel it, although the envelopes F_i hardly change.
k0: valley wave number; S: overlap; lengths in nm, energies in meV.
The two-electron energies use one symmetric valley orbital on each donor,
including both covalent and ionic singlet configurations.
"""
from collections import namedtuple
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize, minimize_scalar
from pyscf import gto

Model = namedtuple("Model", "coul kt kl well alphas lam coef energy")
WELL_WIDTH = 0.5
WELL_EXPONENT = 1 / WELL_WIDTH**2
x_leg, w_leg = np.polynomial.legendre.leggauss(48)
NODES = 0.7 * (1 + x_leg) / (1 - x_leg)
WEIGHTS = w_leg * 1.4 / (1 - x_leg)**2


def gauss(s, X, g):
    """Integral of prod exp[-s(x-X)^2] times exp(-g r^2)."""
    determinant, exponent = 1.0, 0.0
    for d in range(3):
        total = s[:, d] + g
        determinant = determinant * total
        exponent = exponent + s[:, d] * X[:, d]**2 / total
    return np.sqrt(np.pi**3 / determinant) * np.exp(-g * exponent)


def coulomb(s, X):
    """Integral of an anisotropic Gaussian divided by |r|."""
    s = np.ascontiguousarray(s.T).T
    X = np.ascontiguousarray(X.T).T
    result = np.zeros(len(s))
    for t, weight in zip(NODES, WEIGHTS):
        result += weight * gauss(s, X, t * t)
    return 2 / np.sqrt(np.pi) * result


def pairs(exponents, R):
    a, b = exponents[:, None, :], exponents[None, :, :]
    s = a + b
    mu = a * b / s
    prefactor = np.exp(-(mu * R**2).sum(axis=-1)).ravel()
    return (prefactor, s.reshape(-1, 3), (b * R / s).reshape(-1, 3),
            mu.reshape(-1, 3))


def axis_values(valley, longitudinal, transverse):
    return np.where(np.arange(3) == valley, longitudinal, transverse)


def solve_envelope(coul, kt, kl, well, alphas, lam):
    exponents = alphas[:, None] * axis_values(2, lam, 1.0)
    _, s, X, mu = pairs(exponents, np.zeros(3))
    overlap = gauss(s, X, 0.0)
    kinetic = overlap * (2 * mu * axis_values(2, kl, kt)).sum(axis=1)
    potential = coul * coulomb(s, X) + well * gauss(s, X, WELL_EXPONENT)
    n = len(alphas)
    energy, vectors = eigh((kinetic - potential).reshape(n, n),
                           overlap.reshape(n, n))
    return Model(coul, kt, kl, well, alphas, lam, vectors[:, 0], energy[0])


def optimized_envelope(coul, kt, kl, well, alphas):
    best = minimize_scalar(
        lambda lam: solve_envelope(coul, kt, kl, well, alphas, lam).energy,
        bounds=(1.0, 8.0), method="bounded", options={"xatol": 1e-5})
    return solve_envelope(coul, kt, kl, well, alphas, best.x)


def density(m, R, phases):
    """Gaussian list and kinetic energy of a valley-weighted pair density."""
    weights, exponents, centres, kinetic = [], [], [], 0.0
    coefficient_pairs = np.outer(m.coef, m.coef).ravel()
    for i in range(3):
        primitive = m.alphas[:, None] * axis_values(i, m.lam, 1.0)
        prefactor, s, X, mu = pairs(primitive, R)
        w = phases[i] / 3 * prefactor * coefficient_pairs
        curvature = 2 * mu - 4 * mu**2 * R**2
        kinetic += np.sum(w * gauss(s, X, 0.0)
                          * (axis_values(i, m.kl, m.kt) * curvature).sum(axis=1))
        weights.append(w)
        exponents.append(s)
        centres.append(X)
    return (np.concatenate(weights), np.concatenate(exponents),
            np.concatenate(centres)), kinetic


def charge(rho):
    return rho[0] * gauss(rho[1], rho[2], 0.0)


def attraction(m, rho, point):
    w, s, X = rho
    shifted = X - point
    return np.sum(w * (m.coul * coulomb(s, shifted)
                       + m.well * gauss(s, shifted, WELL_EXPONENT)))


def repulsion(m, first, second):
    s1, s2 = first[1][:, None, :], second[1][None, :, :]
    s = (s1 * s2 / (s1 + s2)).reshape(-1, 3)
    X = (first[2][:, None, :] - second[2][None, :, :]).reshape(-1, 3)
    w = np.outer(charge(first), charge(second)).ravel()
    w = w * np.sqrt(np.prod(s, axis=1) / np.pi**3)
    return m.coul * np.sum(w * coulomb(s, X))


def exchange(m, R, phases):
    """Return overlap, two-configuration J and covalent-only J."""
    AA, kinetic_AA = density(m, np.zeros(3), np.ones(3))
    AB, kinetic_AB = density(m, R, phases)
    BB = (AA[0], AA[1], AA[2] + R)
    S = charge(AB).sum()
    hAA = kinetic_AA - attraction(m, AA, 0.0) - attraction(m, AA, R)
    hAB = kinetic_AB - attraction(m, AB, 0.0) - attraction(m, AB, R)
    onsite, direct = repulsion(m, AA, AA), repulsion(m, AA, BB)
    K, mixed = repulsion(m, AB, AB), repulsion(m, AA, AB)
    D, X = 2 * hAA + direct, 2 * S * hAB + K
    coupling = 2 * (S * hAA + hAB + mixed)
    H = np.array([[D + X, coupling], [coupling, 2 * hAA + onsite + X]])
    N = np.array([[1 + S*S, 2*S], [2*S, 1 + S*S]])
    singlet = eigh(H, N, eigvals_only=True)[0]
    triplet = (D - X) / (1 - S*S)
    return S, triplet - singlet, triplet - (D + X) / (1 + S*S)


def grid_envelope(m, valley, centre, axes):
    exponents = m.alphas[:, None] * axis_values(valley, m.lam, 1.0)
    g = [np.exp(-exponents[:, d, None] * (axes[d] - centre[d])**2)
         for d in range(3)]
    plane = m.coef[:, None, None] * g[0][:, :, None] * g[1][:, None, :]
    return (plane.reshape(len(m.alphas), -1).T @ g[2]).reshape(
        [len(axis) for axis in axes])


def wave_squared(axes, h):
    q = [2 * np.pi * np.fft.fftfreq(len(axis), h) for axis in axes]
    return (q[0][:, None, None]**2 + q[1][None, :, None]**2
            + q[2][None, None, :]**2)


# Independent integral and two-electron check in atomic units.
hydrogen_exponents = 0.05 * 3.2**np.arange(6)
hydrogen = solve_envelope(1.0, 0.5, 0.5, 0.0, hydrogen_exponents, 1.0)
distance = 4.0
basis = [[0] + [[float(a), float(c / (2*a/np.pi)**0.75)]
               for a, c in zip(hydrogen_exponents, hydrogen.coef)]]
mol = gto.M(atom=f"H 0 0 0; H 0 0 {distance}", unit="Bohr",
            basis={"H": basis}, verbose=0)
Smat = mol.intor("int1e_ovlp")
hmat = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
eri = mol.intor("int2e").reshape(2, 2, 2, 2)
Hpair = (np.kron(hmat, Smat) + np.kron(Smat, hmat)
         + eri.transpose(0, 2, 1, 3).reshape(4, 4))
levels = eigh(Hpair, np.kron(Smat, Smat), eigvals_only=True)
J_reference = levels[1] - levels[0]
J_engine = exchange(hydrogen, np.array([0.0, 0.0, distance]), np.ones(3))[1]
assert abs(J_engine - J_reference) < 1e-7

# Silicon parameters and single-donor envelope.
lattice, fraction, permittivity = 0.543, 0.85, 11.7
mass_t, mass_l = 0.19, 0.92
k0 = fraction * 2 * np.pi / lattice
kinetic_unit = const.hbar**2 / (2*const.m_e*const.e) * 1e21
coul = const.e / (4*np.pi*const.epsilon_0*permittivity) * 1e12
kt, kl = kinetic_unit / mass_t, kinetic_unit / mass_l
alphas = 0.01 * 3.2**np.arange(6)
donor = optimized_envelope(coul, kt, kl, 0.0, alphas)


def exponential_energy(lengths):
    lt, ll = lengths
    if ll <= 0 or lt <= ll:
        return 1e6
    e = np.sqrt(1 - (ll / lt)**2)
    return 2*kt/(3*lt**2) + kl/(3*ll**2) - coul*np.arcsin(e)/(lt*e)


trial = minimize(exponential_energy, [2.5, 1.4], method="Nelder-Mead")
length_t, length_l = trial.x
assert abs(donor.energy - trial.fun) < 0.03 * abs(trial.fun)


def phase(R, valley_fraction=fraction):
    return np.cos(valley_fraction * 2*np.pi/lattice * R)


def exponential_overlaps(R):
    rho = np.array([np.sqrt(np.sum((R / axis_values(i, length_l, length_t))**2))
                    for i in range(3)])
    return np.exp(-rho) * (1 + rho + rho**2/3)


positions = {
    "base [100]": (18, 0, 0), "in-plane out": (18.5, 0.5, 0),
    "in-plane in": (17.5, 0.5, 0), "axial": (19, 0, 0),
    "vertical": (18, 0.5, 0.5), "base [110]": (13, 13, 0),
    "next [110]": (13.5, 13.5, 0)}
vectors = {name: lattice*np.array(v, dtype=float)
           for name, v in positions.items()}
results = {name: exchange(donor, R, phase(R)) for name, R in vectors.items()}
R0, R1 = vectors["base [100]"], vectors["in-plane out"]
S0, J0, J0_covalent = results["base [100]"]
S_exp = exponential_overlaps(R0)
S_exp_total = np.dot(phase(R0), S_exp) / 3
assert J0 > 0
assert abs(S0 / S_exp_total - 1) < 0.20
for name in ("in-plane out", "in-plane in"):
    assert abs(results[name][1] / J0) < 0.10
assert 0.5 < results["axial"][1] / J0 < 1.1
assert 0.6 < results["vertical"][1] / J0 < 1.1
assert results["next [110]"][1] / results["base [110]"][1] < 0.5
scaling = (results["vertical"][1] / J0) / (results["vertical"][0] / S0)**2
assert abs(scaling - 1) < 0.30

# Controls: suppress all valley phases, or remove only the cancelling y pair.
J_no_phase = exchange(donor, R0, np.ones(3))[1]
control = {name: exchange(donor, vectors[name], np.ones(3))[1] / J_no_phase
           for name in ("in-plane out", "in-plane in")}
assert all(0.6 < ratio < 1.6 for ratio in control.values())
without_y = phase(R1)
without_y[1] = 0.0
J_without_y = exchange(donor, R1, without_y)[1]
assert J_without_y > 3 * abs(results["in-plane out"][1])

# Fourier quadrature of anisotropic exchange with a finite-range kernel.
AB, _ = density(donor, R0, phase(R0))
K_slow = repulsion(donor, AB, AB)
h = 0.25
axes = [-15 + h*np.arange(160), -20 + h*np.arange(160),
        -20 + h*np.arange(160)]
P_grid = sum(phase(R0)[i] / 3 * grid_envelope(donor, i, np.zeros(3), axes)
             * grid_envelope(donor, i, R0, axes) for i in range(3))
q2 = wave_squared(axes, h)
q2[0, 0, 0] = 1.0
cutoff = 20.0
kernel = 4*np.pi*(1 - np.cos(np.sqrt(q2)*cutoff)) / q2
kernel[0, 0, 0] = 2*np.pi*cutoff**2
K_fourier = coul*h**3/P_grid.size*np.sum(np.abs(np.fft.fftn(P_grid))**2*kernel)
assert abs(K_fourier / K_slow - 1) < 0.005
del P_grid, q2, kernel


# Full lattice-scale oscillations, using unit periodic Bloch factors.
def full_wave_overlap(R):
    """Integrate all same-valley and cross-valley products by 1D quadrature.

    Every product of Gaussians and cosines separates into x, y and z factors;
    the wide range keeps the slowly decaying tails.
    """
    step = 0.05
    line = np.arange(-60.0, 70.0, step)
    total = 0.0
    for i in range(3):
        for j in range(3):
            product = np.outer(donor.coef, donor.coef)
            for d in range(3):
                exponent_A = donor.alphas * (donor.lam if d == i else 1.0)
                exponent_B = donor.alphas * (donor.lam if d == j else 1.0)
                A = np.exp(-exponent_A[:, None] * line**2)
                B = np.exp(-exponent_B[:, None] * (line - R[d])**2)
                if d == i:
                    A = A * np.cos(k0 * line)
                if d == j:
                    B = B * np.cos(k0 * (line - R[d]))
                product = product * (A @ B.T) * step
            total += 2 / 3 * product.sum()
    return total


S_full0, S_full1 = full_wave_overlap(R0), full_wave_overlap(R1)
assert abs(S_full0 - S0) < 0.002*abs(S0)
assert abs(S_full1 - results["in-plane out"][0]) < 0.002*abs(S0)

# A fine finite box sizes the Coulomb terms of the fast cross-valley density.
h = 0.125
axes = [-10 + h*np.arange(240), -10 + h*np.arange(160),
        -10 + h*np.arange(160)]


def full_and_fast_density(R):
    shape = [len(axis) for axis in axes]
    A, B, slow = np.zeros(shape), np.zeros(shape), np.zeros(shape)
    for i in range(3):
        FA = grid_envelope(donor, i, np.zeros(3), axes)
        FB = grid_envelope(donor, i, R, axes)
        broadcast = [1, 1, 1]
        broadcast[i] = -1
        A += 2/np.sqrt(6)*FA*np.cos(k0*axes[i]).reshape(broadcast)
        B += 2/np.sqrt(6)*FB*np.cos(k0*(axes[i]-R[i])).reshape(broadcast)
        slow += phase(R)[i]/3*FA*FB
    box_loss = 1 - slow.sum()*h**3/S0
    full = A*B
    return full, full - slow, box_loss


full, fast, box_loss = full_and_fast_density(R0)
q2 = wave_squared(axes, h)
q2[0, 0, 0] = np.inf
fast_potential = np.fft.ifftn(np.fft.fftn(fast)*4*np.pi/q2).real
# K(full)-K(slow) = 2(full|fast)-(fast|fast).
K_fast = coul*h**3*np.sum((2*full - fast)*fast_potential)
fast_attraction = coul*fast_potential[80, 80, 80]
slow_attraction = attraction(donor, AB, 0.0)
fast_K_ratio = abs(K_fast / K_slow)
fast_V_ratio = abs(fast_attraction / slow_attraction)
assert fast_K_ratio < 0.02 and fast_V_ratio < 0.05
del full, fast, fast_potential, q2

# A short-range well sizes the error of the pure Coulomb envelope.
target_binding = 45.0
well = brentq(lambda U: optimized_envelope(coul, kt, kl, U, alphas).energy
              + target_binding, 0.0, 6000.0, xtol=0.1)
central = optimized_envelope(coul, kt, kl, well, alphas)
J0_central = exchange(central, R0, phase(R0))[1]
J1_central = exchange(central, R1, phase(R1))[1]
assert abs(J1_central / J0_central) < 0.10

# Sensitivity to the valley position, and mixing by the bare partner ion.
sensitivity = {}
for f in (0.84, 0.86):
    values = [exchange(donor, vectors[name], phase(vectors[name], f))[1]
              for name in ("base [100]", "in-plane out",
                           "base [110]", "next [110]")]
    sensitivity[f] = (values[1]/values[0], values[3]/values[2])
    assert abs(sensitivity[f][0]) < 0.10
valley_attraction = []
for i in (0, 1):
    rho, _ = density(donor, np.zeros(3), 3*np.eye(3)[i])
    valley_attraction.append(attraction(donor, rho, R0))
mixing_energy = abs(np.sqrt(2)/3*(valley_attraction[0]-valley_attraction[1]))
valley_splitting = 12.0
thermal = const.k*0.1/const.e*1e6

print(f"Lattice constant: {lattice:.3f} nm; k0/(2pi/a): {fraction:.2f}")
print(f"k0: {k0:.3f} nm^-1; valley wavelength: {2*np.pi/k0:.3f} nm")
print(f"In-plane site step: {lattice/np.sqrt(2):.3f} nm")
print(f"Masses mt, ml: {mass_t:.2f}, {mass_l:.2f} m0; epsilon: {permittivity:.1f}")
print(f"Binding, Gaussian / exponential: {-donor.energy:.2f} / {-trial.fun:.2f} meV")
print(f"Decay lengths lt, ll: {length_t:.3f}, {length_l:.3f} nm")
print("Exponential Sx, Sy, Sz at base: "
      + ", ".join(f"{value:.5f}" for value in S_exp))
print(f"Exponential total S at base: {S_exp_total:.5f}")
print("Positions in a; phases dimensionless; distance nm; J ueV; the vertical step also moves sideways along y")
for name, R in vectors.items():
    S, J, _ = results[name]
    print(f"{name}: R/a={positions[name]}, |R|={np.linalg.norm(R):.3f} nm")
    print("  cx,cy,cz=" + ",".join(f"{v:.3f}" for v in phase(R))
          + f"; S={S:.6f}; J={J*1000:.3f} ueV")
for name in ("in-plane out", "in-plane in", "axial", "vertical"):
    print(f"J ratio, {name}/base [100]: {results[name][1]/J0:.5f}")
print(f"J ratio, next/base [110]: "
      f"{results['next [110]'][1]/results['base [110]'][1]:.5f}")
print(f"Vertical J ratio / S-squared ratio: {scaling:.4f}")
for name, ratio in control.items():
    print(f"No-phase J ratio, {name}/base: {ratio:.4f}")
print(f"In-plane out J without y valleys: {J_without_y*1000:.3f} ueV")
print(f"Covalent-only J at base: {J0_covalent*1000:.3f} ueV")
print(f"Full-wave S, base / in-plane out: {S_full0:.6f} / {S_full1:.6f}")
print(f"Base overlap outside the fine box: {100*box_loss:.3f} %")
print(f"Exchange integral K, Gaussian / Fourier: "
      f"{K_slow*1000:.3f} / {K_fourier*1000:.3f} ueV")
print(f"Cross-valley part of K / attraction: "
      f"{100*fast_K_ratio:.4f} / {100*fast_V_ratio:.4f} %")
print(f"Same parts if unscreened: {100*permittivity*fast_K_ratio:.3f} / "
      f"{100*permittivity*fast_V_ratio:.3f} %")
print(f"Central-cell target: {target_binding:.1f} meV; well: {well:.1f} meV; "
      f"width: {WELL_WIDTH:.1f} nm")
print(f"Central-cell J, base / in-plane out: "
      f"{J0_central*1000:.3f} / {J1_central*1000:.3f} ueV")
print(f"Central-cell J ratio: {J1_central/J0_central:.5f}")
for f, ratios in sensitivity.items():
    print(f"k0 fraction {f:.2f}: J ratios [100], [110]: "
          f"{ratios[0]:.5f}, {ratios[1]:.5f}")
print(f"Bare-ion valley mixing energy: {mixing_energy:.3f} meV; "
      f"rough splitting: {valley_splitting:.1f} meV")
print(f"Estimated mixing amplitude: {mixing_energy/valley_splitting:.4f}")
print(f"Thermal energy at 0.1 K: {thermal:.3f} ueV")
print(f"Isotropic check, engine / pyscf J: {J_engine:.8f} / "
      f"{J_reference:.8f} hartree")
print("PASS")
```

Output:

```
Lattice constant: 0.543 nm; k0/(2pi/a): 0.85
k0: 9.836 nm^-1; valley wavelength: 0.639 nm
In-plane site step: 0.384 nm
Masses mt, ml: 0.19, 0.92 m0; epsilon: 11.7
Binding, Gaussian / exponential: 29.59 / 29.61 meV
Decay lengths lt, ll: 2.436, 1.397 nm
Exponential Sx, Sy, Sz at base: 0.02221, 0.18776, 0.18776
Exponential total S at base: 0.12289
Positions in a; phases dimensionless; distance nm; J ueV; the vertical step also moves sideways along y
base [100]: R/a=(18, 0, 0), |R|=9.774 nm
  cx,cy,cz=-0.309,1.000,1.000; S=0.122957; J=634.345 ueV
in-plane out: R/a=(18.5, 0.5, 0), |R|=10.049 nm
  cx,cy,cz=-0.156,-0.891,1.000; S=0.005343; J=-4.781 ueV
in-plane in: R/a=(17.5, 0.5, 0), |R|=9.506 nm
  cx,cy,cz=0.707,-0.891,1.000; S=0.014109; J=-3.092 ueV
axial: R/a=(19, 0, 0), |R|=10.317 nm
  cx,cy,cz=0.588,1.000,1.000; S=0.112294; J=486.560 ueV
vertical: R/a=(18, 0.5, 0.5), |R|=9.782 nm
  cx,cy,cz=-0.309,-0.891,-0.891; S=-0.113901; J=525.233 ueV
base [110]: R/a=(13, 13, 0), |R|=9.983 nm
  cx,cy,cz=0.951,0.951,1.000; S=0.094643; J=290.673 ueV
next [110]: R/a=(13.5, 13.5, 0), |R|=10.367 nm
  cx,cy,cz=-0.988,-0.988,1.000; S=0.022208; J=36.371 ueV
J ratio, in-plane out/base [100]: -0.00754
J ratio, in-plane in/base [100]: -0.00487
J ratio, axial/base [100]: 0.76703
J ratio, vertical/base [100]: 0.82799
J ratio, next/base [110]: 0.12513
Vertical J ratio / S-squared ratio: 0.9649
No-phase J ratio, in-plane out/base: 0.8419
No-phase J ratio, in-plane in/base: 1.1753
In-plane out J without y valleys: 134.456 ueV
Covalent-only J at base: 567.221 ueV
Full-wave S, base / in-plane out: 0.122957 / 0.005343
Base overlap outside the fine box: 0.431 %
Exchange integral K, Gaussian / Fourier: 380.881 / 380.828 ueV
Cross-valley part of K / attraction: 0.0553 / 0.4606 %
Same parts if unscreened: 0.647 / 5.389 %
Central-cell target: 45.0 meV; well: 538.3 meV; width: 0.5 nm
Central-cell J, base / in-plane out: 128.181 / -0.604 ueV
Central-cell J ratio: -0.00471
k0 fraction 0.84: J ratios [100], [110]: -0.00842, 0.24216
k0 fraction 0.86: J ratios [100], [110]: -0.00501, 0.24710
Bare-ion valley mixing energy: 0.343 meV; rough splitting: 12.0 meV
Estimated mixing amplitude: 0.0285
Thermal energy at 0.1 K: 8.617 ueV
Isotropic check, engine / pyscf J: 0.02160487 / 0.02160487 hartree
PASS
```
